**Crowell–Sze current: series combination of diffusion and interface emission**

The program tests $J=qN_cv_{\rm eff}e^{-\phi_B/kT}(e^{qV/kT}-1)$ with $1/v_{\rm eff}=1/v_R+1/v_D$, where $\phi_B$ is the barrier height, $N_c$ the effective density of states, $V$ the forward bias, $v_R$ the interface emission velocity and $v_D$ the diffusion velocity of the depletion layer. It asserts agreement with a finite-difference solution of the continuity equation at two biases and five mobilities, including both limits; the largest relative difference in current is $2.2\times10^{-5}$. A non-parabolic layer agrees equally well. Further assertions compare $v_R$, $N_c$, the Richardson constant and $v_D$ with numerical integrals, and the ideality factor with a numerical slope. For rough parameters of Pt on Nb-doped SrTiO$_3$ at 300 K and 0.20 V, the currents are $3.6\times10^{-4}$ and $0.105$ A/cm$^2$ for barriers of 0.80 and 0.65 eV. The output also estimates neglected effects, of which the presence of three $t_{2g}$ conduction bands instead of one, the barrier spread and the image force change the current most.

## Program and output

```python
# Thermionic emission-diffusion (Crowell-Sze) current of a Schottky contact:
#   J = q Nc v_eff exp(-phi_B/kT) (exp(qV/kT) - 1),  1/v_eff = 1/v_R + 1/v_D
#   v_R : interface emission velocity, sqrt(kT / (2 pi m))
#   v_D : D / integral_0^W exp((E_c(x) - phi_B)/kT) dx, the diffusion velocity
#   phi_B : barrier above the metal Fermi level; V > 0 is forward bias
#   psi : band bending (V); W : depletion width; vt = kT/q
# SI units inside the program, barrier heights in eV.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import dawsn

q, kB, h, hbar, m0, e0 = sc.e, sc.k, sc.h, sc.hbar, sc.m_e, sc.epsilon_0

# Rough typical parameters: Pt on lightly Nb-doped SrTiO3
TEMP = 300.0
EPS_R = 300.0
MASS = 1.5
DONORS = 3e24
MOBILITY = 6e-4
PHI_HIGH, PHI_LOW = 0.80, 0.65
READ = 0.20


def band_density(mass, temp):
    return 2 * (2 * np.pi * mass * m0 * kB * temp / h**2) ** 1.5


def emission_velocity(mass, temp):
    return np.sqrt(kB * temp / (2 * np.pi * mass * m0))


def width(psi):
    return np.sqrt(2 * EPS_R * e0 * psi / (q * DONORS))


def diffusion_velocity(psi, mobility, temp):
    vt = kB * temp / q
    root = np.sqrt(psi / vt)
    return mobility * vt * root / (width(psi) * dawsn(root))


def contact(phi, bias, temp=TEMP, mobility=MOBILITY, n_c=None, v_r=None):
    vt = kB * temp / q
    n_c = band_density(MASS, temp) if n_c is None else n_c
    v_r = emission_velocity(MASS, temp) if v_r is None else v_r
    psi = phi - vt * np.log(n_c / DONORS) - bias
    v_d = diffusion_velocity(psi, mobility, temp)
    v_eff = v_r * v_d / (v_r + v_d)
    scale = q * n_c * np.exp(-phi / vt) * np.expm1(bias / vt)
    return dict(psi=psi, W=width(psi), field=2 * psi / width(psi), v_d=v_d,
                v_r=v_r, v_eff=v_eff, J=scale * v_eff,
                J_te=scale * v_r, J_diff=scale * v_d)


def finite_difference(profile, length, diff, v_r, bias_kt, cells=8000):
    """Solve d(flux)/dx = 0 for the density, in units of the density n0 that
    the interface has in equilibrium with the metal. Profile is E_c/kT
    against x/length. Returns flux/n0 toward the metal and n(0)/n0."""
    ec = profile(np.linspace(0, 1, cells + 1))
    step = length / cells
    s = np.diff(ec)
    g = v_r * step / diff
    up, down = 1 + s / 2, 1 - s / 2
    ab = np.zeros((3, cells + 1))
    ab[0, 1:] = up
    ab[1, 0] = -down[0] - g
    ab[1, 1:-1] = -down[1:] - up[:-1]
    ab[1, -1] = 1.0
    ab[2, :-2] = down[:-1]
    rhs = np.zeros(cells + 1)
    rhs[0] = -g
    rhs[-1] = np.exp(bias_kt + ec[0] - ec[-1])
    n = solve_banded((1, 1), ab, rhs)
    return v_r * (n[0] - 1), n[0]


VT = kB * TEMP / q
DIFF = MOBILITY * VT
NC = band_density(MASS, TEMP)
VR = emission_velocity(MASS, TEMP)

# Emission velocity, band density and Richardson constant from definitions
thermal = np.sqrt(kB * TEMP / (MASS * m0))
v_num = thermal * quad(lambda t: t * np.exp(-t * t / 2), 0, 12)[0]
v_num /= np.sqrt(2 * np.pi)
dos = (2 * MASS * m0 / hbar**2) ** 1.5 / (2 * np.pi**2)
nc_num = dos * (kB * TEMP) ** 1.5 * quad(
    lambda t: 2 * t * t * np.exp(-t * t), 0, 10)[0]
richardson = 4 * np.pi * q * MASS * m0 * kB**2 / h**3
assert abs(v_num / VR - 1) < 1e-7
assert abs(nc_num / NC - 1) < 1e-7
assert abs(richardson * TEMP**2 / (q * nc_num * v_num) - 1) < 1e-7

# Diffusion velocity of the parabolic layer: quadrature and large-a form
for psi in (0.3, 0.5, 1.0):
    a = psi / VT
    integral = width(psi) * quad(
        lambda s: np.exp(a * ((1 - s) ** 2 - 1)), 0, 1, limit=200)[0]
    v_quad = DIFF / integral
    assert abs(diffusion_velocity(psi, MOBILITY, TEMP) / v_quad - 1) < 1e-7
    drift = MOBILITY * 2 * psi / width(psi)
    assert abs(v_quad / drift - (1 - 1 / (2 * a))) < 1 / a**2

# Current against the finite-difference solution, both limits included
worst = 0.0
for bias in (-0.3, 0.2):
    for factor in (1e-3, 0.1, 1.0, 10.0, 1e3):
        c = contact(PHI_HIGH, bias, mobility=MOBILITY * factor)
        a = c["psi"] / VT
        flux, n_top = finite_difference(
            lambda s: a * (1 - s) ** 2, c["W"], DIFF * factor, VR, bias / VT)
        j_num = q * NC * np.exp(-PHI_HIGH / VT) * flux
        worst = max(worst, abs(j_num / c["J"] - 1))
        u0 = (c["v_d"] * np.exp(bias / VT) + VR) / (c["v_d"] + VR)
        assert abs(n_top / u0 - 1) < 5e-4
        if factor == 1e3:
            assert abs(j_num / c["J_te"] - 1) < 0.01
        if factor == 1e-3:
            assert abs(j_num / c["J_diff"] - 1) < 0.01
assert worst < 5e-4


# The same law for a layer that is not parabolic
def bumpy(s):
    return 18 * (1 - s) ** 2 + 1.5 * np.sin(3 * np.pi * s)


length = 60e-9
v_bump = DIFF / (length * quad(
    lambda s: np.exp(bumpy(s) - bumpy(0.0)), 0, 1, limit=200)[0])
flux, _ = finite_difference(bumpy, length, DIFF, VR, 5.0)
bump_error = abs(flux / (np.expm1(5.0) / (1 / VR + 1 / v_bump)) - 1)
assert bump_error < 5e-4

# Worked example
hi, lo = contact(PHI_HIGH, READ), contact(PHI_LOW, READ)


def log_slope_current(bias):
    return np.log(contact(PHI_HIGH, bias)["J"] / -np.expm1(-bias / VT))


dv = 1e-3
slope = (log_slope_current(READ + dv) - log_slope_current(READ - dv)) / (2*dv)
ideality = 1 / (VT * slope)
ideality_formula = 1 / (1 - VT * VR / (2 * hi["psi"] * (VR + hi["v_d"])))
assert abs(ideality - ideality_formula) < 2e-3

kt_length = VT / hi["field"]
a_hi = hi["psi"] / VT


def weight(s):
    return np.exp(a_hi * ((1 - s) ** 2 - 1))


near = quad(weight, 0, 3 * kt_length / hi["W"])[0] / quad(weight, 0, 1)[0]
u0_hi = (hi["v_d"] * np.exp(READ / VT) + VR) / (hi["v_d"] + VR)


# Size of neglected effects, high-resistance state at the read voltage
def image_barrier(psi, eps_image):
    w = width(psi)

    def energy(x):
        return psi * (1 - x / w) ** 2 - q / (16 * np.pi * eps_image * e0 * x)

    best = minimize_scalar(lambda y: -energy(np.exp(y)), method="bounded",
                           bounds=(np.log(1e-11), np.log(w / 3)),
                           options={"xatol": 1e-9})
    x_top = np.exp(best.x)
    top = energy(x_top)
    area = quad(lambda x: np.exp((energy(x) - top) / VT) * 1e9,
                x_top, w, limit=300)[0] * 1e-9
    return x_top, psi - top, DIFF / area


image = {}
for label, eps_image in (("optical", 5.0), ("static", EPS_R)):
    x_top, drop, v_img = image_barrier(hi["psi"], eps_image)
    drop_zero = image_barrier(hi["psi"] + READ, eps_image)[1]
    simple = np.sqrt(q * hi["field"] / (4 * np.pi * eps_image * e0))
    assert abs(drop / simple - 1) < 0.05
    v_new = v_img * VR / (v_img + VR)
    gain = np.exp((drop - drop_zero) / VT) * v_new / hi["v_eff"]
    image[label] = (x_top, drop, drop_zero, v_img / hi["v_d"], gain)

LIGHT, HEAVY = 0.7, 6.0


def action(u):
    """WKB exponent at an energy u*kT below the barrier top."""
    e = 1 - u * VT / hi["psi"]
    turn = 1 - np.sqrt(e)

    def root(t):
        s = turn * (1 - t * t)
        return np.sqrt(max((1 - s) ** 2 - e, 0.0)) * 2 * t * turn

    k_top = np.sqrt(2 * LIGHT * m0 * q * hi["psi"]) / hbar
    return 2 * k_top * hi["W"] * quad(root, 0, 1)[0]


tunnel = 1 + quad(lambda u: np.exp(u - action(u)), 0, 0.99 * a_hi,
                  limit=100)[0]
J_tunnel = contact(PHI_HIGH, READ, v_r=VR * tunnel)["J"]
J_double = contact(PHI_HIGH, READ, v_r=2 * VR)["J"]

nc_t2g = 3 * band_density((LIGHT**2 * HEAVY) ** (1 / 3), TEMP)
vr_t2g = np.mean([emission_velocity(m, TEMP) for m in (LIGHT, LIGHT, HEAVY)])
J_t2g = contact(PHI_HIGH, READ, n_c=nc_t2g, v_r=vr_t2g)["J"]

SPREAD = 0.03
nodes, wts = np.polynomial.hermite.hermgauss(20)
J_spread = sum(w * contact(PHI_HIGH + np.sqrt(2) * SPREAD * t, READ)["J"]
               for t, w in zip(nodes, wts)) / np.sqrt(np.pi)


def layer_field(p):
    mobile = VT * -np.expm1(-p / VT)
    return np.sqrt(2 * q * DONORS / (EPS_R * e0) * (p - mobile))


area = quad(lambda p: np.exp((p - hi["psi"]) / VT) / layer_field(p),
            1e-3 * VT, hi["psi"], limit=300, epsabs=0)[0]
mobile_ratio = DIFF / area / hi["v_d"]

FIELD_SCALE = 4e7


def bending(field):
    return EPS_R * e0 / (q * DONORS) * quad(
        lambda f: f / np.sqrt(1 + (f / FIELD_SCALE) ** 2), 0, field)[0]


field_soft = brentq(lambda f: bending(f) - hi["psi"], 1e5, 1e9)


def fermi_density(eta):
    return 4 / np.sqrt(np.pi) * quad(
        lambda t: t * t / (np.exp(t * t - eta) + 1), 0, 8)[0]


eta = brentq(lambda y: fermi_density(y) - DONORS / NC, -10, 3)
degeneracy_shift = VT * (eta - np.log(DONORS / NC))
free_path = 4 * VR * MOBILITY * MASS * m0 / q
SUBSTRATE = 0.5e-3
series_drop = lo["J"] * SUBSTRATE / (q * DONORS * MOBILITY)
WRITE = -3.0
write_state = contact(PHI_HIGH, WRITE)
reverse = contact(PHI_HIGH, -0.5)
hot_hi, hot_lo = (contact(p, READ, temp=358.0) for p in (PHI_HIGH, PHI_LOW))

print(f"T = {TEMP:.0f} K, kT = {VT*1e3:.2f} meV, read V = {READ:.2f} V")
print(f"eps_r = {EPS_R:.0f}, m*/m0 = {MASS}, Nd = {DONORS/1e6:.1e} cm^-3")
print(f"mobility = {MOBILITY*1e4:.1f} cm2/Vs, D = {DIFF*1e4:.4f} cm2/s")
print(f"Nc = {NC/1e6:.3e} cm^-3, v_R = {VR*100:.3e} cm/s")
print(f"Richardson constant = {richardson/1e4:.1f} A/cm2K2")
print(f"bulk Ec-EF = {VT*np.log(NC/DONORS)*1e3:.1f} meV")
for name, phi, c in (("HRS", PHI_HIGH, hi), ("LRS", PHI_LOW, lo)):
    print(f"{name}: phi_B = {phi:.2f} eV, psi = {c['psi']:.4f} V, "
          f"W = {c['W']*1e9:.1f} nm")
    print(f"{name}: E_m = {c['field']/1e8:.4f} MV/cm, "
          f"mu*E_m = {MOBILITY*c['field']*100:.3e} cm/s")
    print(f"{name}: v_D = {c['v_d']*100:.3e}, "
          f"v_eff = {c['v_eff']*100:.3e} cm/s")
    print(f"{name}: J = {c['J']/1e4:.3e} A/cm2")
    print(f"{name}: emission limit {c['J_te']/1e4:.3e}, "
          f"diffusion limit {c['J_diff']/1e4:.3e} A/cm2")
print(f"on/off ratio = {lo['J']/hi['J']:.1f}, "
      f"pure exponential = {np.exp((PHI_HIGH-PHI_LOW)/VT):.1f}")
print(f"HRS a = {a_hi:.2f}, kT/(q E_m) = {kt_length*1e9:.2f} nm")
print(f"share of v_D integral within 3 such lengths = {near:.3f}")
print(f"HRS E_F(0) above metal = {VT*np.log(u0_hi)*1e3:.1f} meV")
print(f"HRS ideality: slope {ideality:.4f}, formula {ideality_formula:.4f}")
for mu in (0.06, 0.6, 6.0, 60.0, 600.0):
    c = contact(PHI_HIGH, READ, mobility=mu * 1e-4)
    print(f"mu = {mu:g} cm2/Vs: J/J_emission = {c['J']/c['J_te']:.4f}, "
          f"J/J_diffusion = {c['J']/c['J_diff']:.4f}")
print(f"HRS at -0.5 V: J = {reverse['J']/1e4:.3e} A/cm2, "
      f"v_D = {reverse['v_d']*100:.3e} cm/s")
print(f"358 K (mu, eps fixed): HRS {hot_hi['J']/1e4:.3e}, "
      f"LRS {hot_lo['J']/1e4:.3e} A/cm2")
print(f"358 K on/off ratio = {hot_lo['J']/hot_hi['J']:.1f}")
print(f"finite-difference worst relative error = {worst:.1e}")
print(f"non-parabolic layer relative error = {bump_error:.1e}")
print("Neglected effects, HRS at read voltage unless said otherwise:")
for label, eps_image in (("optical", 5.0), ("static", EPS_R)):
    x_top, drop, drop_zero, v_ratio, gain = image[label]
    print(f"image, {label} eps {eps_image:.0f}: top at {x_top*1e9:.2f} nm, "
          f"lowering {drop*1e3:.1f} meV")
    print(f"  at 0 V {drop_zero*1e3:.1f} meV; v_D factor {v_ratio:.3f}, "
          f"J factor {gain:.3f}")
print(f"WKB tunnelling (mass {LIGHT}): v_R factor {tunnel:.2f}, "
      f"J factor {J_tunnel/hi['J']:.2f}")
print(f"doubled v_R: J factor {J_double/hi['J']:.3f}")
print(f"t2g masses {LIGHT}, {HEAVY}: Nc factor {nc_t2g/NC:.2f}, "
      f"J factor {J_t2g/hi['J']:.2f}")
print(f"barrier spread {SPREAD*1e3:.0f} meV: "
      f"J factor {J_spread/hi['J']:.2f}")
print(f"mobile charge in layer: v_D factor {mobile_ratio:.3f}")
print(f"field-dependent eps (scale {FIELD_SCALE/1e8:.1f} MV/cm): "
      f"E_m factor {field_soft/hi['field']:.3f}")
print(f"degeneracy shift of bulk E_F = {degeneracy_shift*1e3:.2f} meV")
print(f"mean free path = {free_path*1e9:.2f} nm")
print(f"LRS series drop in {SUBSTRATE*1e3:.1f} mm = "
      f"{series_drop*1e3:.2f} mV")
print(f"E_m at {WRITE:.0f} V = {write_state['field']/1e8:.3f} MV/cm")
print("OK")
```

Printed output:

```
T = 300 K, kT = 25.85 meV, read V = 0.20 V
eps_r = 300, m*/m0 = 1.5, Nd = 3.0e+18 cm^-3
mobility = 6.0 cm2/Vs, D = 0.1551 cm2/s
Nc = 4.610e+19 cm^-3, v_R = 2.196e+06 cm/s
Richardson constant = 180.3 A/cm2K2
bulk Ec-EF = 70.6 meV
HRS: phi_B = 0.80 eV, psi = 0.5294 V, W = 76.5 nm
HRS: E_m = 0.1384 MV/cm, mu*E_m = 8.305e+05 cm/s
HRS: v_D = 8.091e+05, v_eff = 5.913e+05 cm/s
HRS: J = 3.635e-04 A/cm2
HRS: emission limit 1.350e-03, diffusion limit 4.973e-04 A/cm2
LRS: phi_B = 0.65 eV, psi = 0.3794 V, W = 64.8 nm
LRS: E_m = 0.1172 MV/cm, mu*E_m = 7.030e+05 cm/s
LRS: v_D = 6.771e+05, v_eff = 5.175e+05 cm/s
LRS: J = 1.053e-01 A/cm2
LRS: emission limit 4.470e-01, diffusion limit 1.378e-01 A/cm2
on/off ratio = 289.8, pure exponential = 331.0
HRS a = 20.48, kT/(q E_m) = 1.87 nm
share of v_D integral within 3 such lengths = 0.940
HRS E_F(0) above metal = 166.1 meV
HRS ideality: slope 1.0192, formula 1.0182
mu = 0.06 cm2/Vs: J/J_emission = 0.0037, J/J_diffusion = 0.9963
mu = 0.6 cm2/Vs: J/J_emission = 0.0355, J/J_diffusion = 0.9645
mu = 6 cm2/Vs: J/J_emission = 0.2692, J/J_diffusion = 0.7308
mu = 60 cm2/Vs: J/J_emission = 0.7865, J/J_diffusion = 0.2135
mu = 600 cm2/Vs: J/J_emission = 0.9736, J/J_diffusion = 0.0264
HRS at -0.5 V: J = -2.141e-07 A/cm2, v_D = 1.252e+06 cm/s
358 K (mu, eps fixed): HRS 2.037e-02, LRS 2.273e+00 A/cm2
358 K on/off ratio = 111.6
finite-difference worst relative error = 2.2e-05
non-parabolic layer relative error = 2.1e-05
Neglected effects, HRS at read voltage unless said otherwise:
image, optical eps 5: top at 2.32 nm, lowering 62.7 meV
  at 0 V 68.0 meV; v_D factor 0.595, J factor 0.543
image, static eps 300: top at 0.30 nm, lowering 8.1 meV
  at 0 V 8.8 meV; v_D factor 0.886, J factor 0.890
WKB tunnelling (mass 0.7): v_R factor 2.08, J factor 1.16
doubled v_R: J factor 1.156
t2g masses 0.7, 6.0: Nc factor 2.80, J factor 2.84
barrier spread 30 meV: J factor 1.91
mobile charge in layer: v_D factor 0.974
field-dependent eps (scale 0.4 MV/cm): E_m factor 1.015
degeneracy shift of bulk E_F = 0.59 meV
mean free path = 0.45 nm
LRS series drop in 0.5 mm = 1.83 mV
E_m at -3 V = 0.367 MV/cm
OK
```
